# Second-order radical recombination in a pore: the algebraic concentration tail: verification in Python

```python
"""
Result under test: radicals that diffuse into a semi-infinite pore and vanish
only by second-order recombination, D c'' = k c^2, have the steady profile
    c(x) = c0 / (1 + x/L)^2,   L^2 = 6 D / (k c0).
c  : radicals per pore volume in the gas phase; c0 its value just inside x = 0
k  : loss coefficient counting radicals (two per event); k c^2 is the number
     lost per pore volume and time, adsorbed radicals included
D  : gas (Knudsen) plus wall diffusion, referred to the gas concentration
h  : adsorbed areal density divided by gas concentration (a length)
kappa : loss coefficient of adsorbed radicals, d(sigma)/dt = -kappa sigma^2
Internal units: nm, s, eV, K.  Model energies are round, rough values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, quad, trapezoid
from scipy.sparse import diags, bmat
from scipy.sparse.linalg import spsolve
from scipy.special import beta

# ---------------- model parameters of the example ----------------
diameter = 2.0              # nm
film_depth = 300.0          # nm
temperature = 300.0         # K
radical_pressure = 0.030    # Torr
total_pressure = 1.0        # Torr
adsorption_energy = 0.40    # eV
hop_barrier = 0.30          # eV
attempt_rate = 1.0e13       # 1/s
hop_length = 0.3            # nm
reaction_factor = 0.05      # kappa / D_s
atom_diameter = 0.3         # nm, for collision estimates
atom_mass = 15.999 * const.atomic_mass


def number_density(pressure_torr, T):
    """Ideal-gas number density in nm^-3."""
    return pressure_torr * const.torr / (const.k * T) * 1e-27


def pore_model(T):
    """Transport and loss coefficients at temperature T."""
    kT = const.k * T / const.e
    m = {}
    m["v"] = np.sqrt(8 * const.k * T / (np.pi * atom_mass)) * 1e9
    m["c0"] = number_density(radical_pressure, T)
    m["tau"] = np.exp(adsorption_energy / kT) / attempt_rate
    m["h"] = m["v"] / 4 * m["tau"]
    m["Ds"] = hop_length**2 / 4 * attempt_rate * np.exp(-hop_barrier / kT)
    m["kappa"] = reaction_factor * m["Ds"]
    m["DK"] = diameter * m["v"] / 3
    m["Dwall"] = 4 / diameter * m["h"] * m["Ds"]
    m["D"] = m["DK"] + m["Dwall"]
    m["k"] = 4 / diameter * m["kappa"] * m["h"]**2
    m["L"] = np.sqrt(6 * m["D"] / (m["k"] * m["c0"]))
    return m


# ---------------- numerical solvers, free of closed forms ----------------
def pore_operator(depth, nodes=3000, stretch=30.0):
    """Grid and second-derivative matrix: value 1 at mouth, closed bottom."""
    x = stretch * np.expm1(np.linspace(0, np.log1p(depth / stretch), nodes + 1))
    gap = np.diff(x)
    width = np.append((gap[:-1] + gap[1:]) / 2, gap[-1] / 2)
    left = 1 / (gap * width)
    right = 1 / (gap[1:] * width[:-1])
    centre = -left.copy()
    centre[:-1] -= right
    matrix = diags([left[1:], centre, right], [-1, 0, 1], format="csc")
    source = np.zeros(nodes)
    source[0] = left[0]
    return x, matrix, source


def steady_profile(depth, D, second, first=0.0):
    """Solve D u'' = second*u^2 + first*u, u = c/c0, by Newton from u = 1."""
    x, matrix, source = pore_operator(depth)
    u = np.ones(len(x) - 1)
    for _ in range(100):
        residual = D * (matrix @ u + source) - second * u**2 - first * u
        jacobian = (D * matrix - diags(2 * second * u + first)).tocsc()
        step = spsolve(jacobian, -residual)
        u = u + step
        if np.max(np.abs(step)) < 1e-10:
            return x, np.append(1.0, u)
    raise RuntimeError("Newton iteration did not converge")


def two_phase_profile(depth, m):
    """Gas and adsorbed atoms kept apart, with finite exchange rate v/d."""
    x, matrix, source = pore_operator(depth)
    n = len(x) - 1
    exchange = m["v"] / diameter
    second = m["k"] * m["c0"]
    gas, wall = np.ones(n), np.ones(n)
    swap = diags(np.full(n, exchange))
    for _ in range(100):
        r_gas = m["DK"] * (matrix @ gas + source) - exchange * (gas - wall)
        r_wall = (m["Dwall"] * (matrix @ wall + source)
                  - exchange * (wall - gas) - second * wall**2)
        jacobian = bmat([[m["DK"] * matrix - swap, swap],
                         [swap, m["Dwall"] * matrix - swap
                          - diags(2 * second * wall)]], format="csc")
        step = spsolve(jacobian, -np.concatenate([r_gas, r_wall]))
        gas, wall = gas + step[:n], wall + step[n:]
        if np.max(np.abs(step)) < 1e-9:
            return x, np.append(1.0, gas)
    raise RuntimeError("two-phase Newton iteration did not converge")


def discreteness_excess(radicals_in_pore, rng, replicas=400, steps=1600):
    """Individual radicals on cells of length L/2, removed in pairs.
    Returns mean count at x = 2L over the mean-field count, minus one."""
    cells, cell, hop = 10, 0.5, 0.05
    dt = hop * cell**2                       # unit L^2/D
    mouth = radicals_in_pore * cell
    loss = 6 / mouth * dt
    mean = np.full(cells, mouth)
    for _ in range(12000):                   # mean-field reference, same map
        lefts = np.append(mouth, mean[:-1])
        rights = np.append(mean[1:], mean[-1])
        mean = mean + hop * (lefts + rights - 2 * mean)
        mean = mean - loss * mean**2
    count = rng.poisson(mean, size=(replicas, cells))
    total = np.zeros(cells)
    for i in range(steps):
        go_right = rng.binomial(count, hop)
        go_left = rng.binomial(count - go_right, hop / (1 - hop))
        go_right[:, -1] = 0
        count = count - go_right - go_left
        count[:, 1:] += go_right[:, :-1]
        count[:, :-1] += go_left[:, 1:]
        count[:, 0] += rng.poisson(hop * mouth, replicas)
        pairs = rng.poisson(loss / 2 * count * (count - 1))
        count = count - 2 * np.minimum(pairs, count // 2)
        if i >= steps // 2:
            total += count.mean(axis=0)
    average = total / (steps - steps // 2)
    return average[3] / mean[3] - 1          # fourth cell lies at x = 2L


def mixed_order_profile(x, m, first):
    """Closed form when a first-order loss rate is added."""
    ratio = 3 * first / (2 * m["k"] * m["c0"])
    q = np.sqrt(first / m["D"]) / 2
    return ratio / np.sinh(q * x + np.arcsinh(np.sqrt(ratio)))**2


m = pore_model(temperature)
D, k, c0, L, v = m["D"], m["k"], m["c0"], m["L"], m["v"]
rate0 = k * c0

# ---------------- test: mean speed and Knudsen diffusivity ----------------
thermal = np.sqrt(const.k * temperature / atom_mass) * 1e9
speed = thermal * quad(lambda s: np.sqrt(2 / np.pi) * s**3
                       * np.exp(-s * s / 2), 0, 12)[0]
assert abs(speed / v - 1) < 1e-8


def flight_average(power):
    """Cosine-law mean of chord (power 0) or squared axial step (power 2)."""
    def integrand(t, b):
        chord = diameter * np.cos(b) / np.cos(t)
        value = chord if power == 0 else (chord * np.sin(t))**2
        return np.cos(t) * np.cos(b) / np.pi * value * np.cos(t)
    return 4 * dblquad(integrand, 0, np.pi / 2, 0, np.pi / 2)[0]


mean_chord, mean_square_step = flight_average(0), flight_average(2)
knudsen_from_flights = mean_square_step / (2 * mean_chord / speed)
assert abs(knudsen_from_flights / m["DK"] - 1) < 1e-6

# ---------------- test: profile, flux and tail ----------------
x, u = steady_profile(200 * L, D, rate0)
near = x <= 10 * L
profile_error = np.max(np.abs(u[near] * (1 + x[near] / L)**2 - 1))
assert profile_error < 5e-4
flux_numeric = rate0 * trapezoid(u**2, x)            # per c0
assert abs(flux_numeric / (2 * D / L) - 1) < 5e-4
log_u = np.interp(np.log([50 * L, 60 * L]), np.log(x[1:]), np.log(u[1:]))
tail_slope = (log_u[1] - log_u[0]) / np.log(60 / 50)
assert abs(tail_slope + 2) < 0.06                   # finite depth over L
x10, u10 = steady_profile(200 * L, D, 10 * rate0)    # tenfold c0
tail_ratio = 10 * np.interp(40 * L, x10, u10) / np.interp(40 * L, x, u)
assert abs(tail_ratio - 1) < 0.05                   # exact only at x >> L
flux_ratio = 10 * (10 * rate0 * trapezoid(u10**2, x10)) / flux_numeric
assert abs(flux_ratio / 10**1.5 - 1) < 1e-3

# ---------------- test: closed bottom ----------------
xb, ub = steady_profile(film_depth, D, rate0)
bottom_factor = (beta(1 / 6, 1 / 2) / 6)**2
open_value = 1 / (1 + film_depth / L)**2
assert abs(ub[-1] / (bottom_factor * open_value) - 1) < 2e-3
closed_at_L = np.interp(L, xb, ub) / 0.25 - 1

# ---------------- test: added first-order wall loss ----------------
first_order = []
for gamma in (1e-5, 1e-4, 1e-3):
    k1 = gamma * v / diameter
    xm, um = steady_profile(3000.0, D, rate0, k1)
    part = xm <= 600.0
    assert np.max(np.abs(um[part] / mixed_order_profile(xm[part], m, k1)
                         - 1)) < 2e-3
    first_order.append((gamma, np.sqrt(D / k1),
                        mixed_order_profile(film_depth, m, k1) / open_value))

# ---------------- test: lumped D and k against two phases ----------------
xt, ut = two_phase_profile(20 * L, m)
part = xt <= 5 * L
two_phase_error = np.max(np.abs(ut[part] * (1 + xt[part] / L)**2 - 1))
assert two_phase_error < 0.03                       # finite exchange rate

# ---------------- test: number of radicals in the pore ----------------
sigma0 = m["h"] * c0
line_density = np.pi * diameter**2 / 4 * c0 + np.pi * diameter * sigma0
radicals = line_density * L
rng = np.random.default_rng(7)
excess_example = discreteness_excess(radicals, rng)
excess_single = discreteness_excess(1.0, rng)
assert abs(excess_example) < 0.10
assert excess_single > 0.30

# ---------------- sizes of other neglected effects ----------------
gamma2 = m["kappa"] * sigma0**2 / (c0 * v / 4)
entry_drop = (2 * D / L) / (v / 4)
gas_encounters = np.sqrt(2) * np.pi * atom_diameter**2 * v * c0 / rate0
free_path = 1 / (np.sqrt(2) * np.pi * atom_diameter**2
                 * number_density(total_pressure, temperature))
fill_time = L**2 * (1 + 4 * m["h"] / diameter) / D
warm = pore_model(350.0)

# ---------------- printed numbers ----------------
print(f"pore diameter {diameter:.1f} nm, film depth {film_depth:.0f} nm")
print(f"temperature {temperature:.0f} K")
print(f"O pressure {radical_pressure*1e3:.0f} mTorr, "
      f"total {total_pressure:.0f} Torr")
print(f"adsorption energy {adsorption_energy:.2f} eV, "
      f"hop barrier {hop_barrier:.2f} eV")
print(f"attempt rate {attempt_rate:.0e} 1/s, hop length {hop_length:.1f} nm")
print(f"reaction factor kappa/D_s {reaction_factor:.2f}")
print(f"atom diameter for collisions {atom_diameter:.1f} nm")
print(f"mean speed v {v*1e-9:.1f} m/s")
print(f"mean chord {mean_chord:.4f} nm")
print(f"mean square axial step {mean_square_step:.4f} nm^2")
print(f"mouth concentration c0 {c0*1e21:.3e} cm^-3")
print(f"residence time tau {m['tau']:.3e} s")
print(f"adsorption length h {m['h']:.3e} nm")
print(f"adsorbed density at mouth {sigma0:.4f} nm^-2")
print(f"wall diffusivity D_s {m['Ds']*1e-14:.3e} cm^2/s")
print(f"wall loss coefficient kappa {m['kappa']*1e-14:.3e} cm^2/s")
print(f"Knudsen part D_K {m['DK']*1e-14:.3e} cm^2/s")
print(f"wall part of D {m['Dwall']*1e-14:.3e} cm^2/s")
print(f"total D {D*1e-14:.3e} cm^2/s")
print(f"k {k*1e-21:.3e} cm^3/s, k c0 {rate0:.3e} 1/s")
print(f"L {L:.2f} nm")
print(f"mouth flux 2 D c0/L {2*D*c0/L*1e14:.3e} cm^-2 s^-1")
for depth in (50.0, 100.0, 200.0, 300.0):
    print(f"x {depth:.0f} nm: c/c0 {1/(1+depth/L)**2:.4f}, "
          f"equal-flux exponential {np.exp(-2*depth/L):.2e}")
print(f"largest relative profile error to 10 L {profile_error:.1e}")
print(f"log-log slope, 50 L to 60 L {tail_slope:.3f}")
print(f"tenfold c0: c at 40 L times {tail_ratio:.3f}")
print(f"tenfold c0: mouth flux times {flux_ratio:.2f}")
print(f"closed-bottom factor, formula {bottom_factor:.4f}")
print(f"closed-bottom factor, numerical {ub[-1]/open_value:.4f}")
print(f"closed bottom: change of c at x = L {100*closed_at_L:.2f} %")
print(f"recombination probability at mouth {gamma2:.2e}")
for gamma, decay, ratio in first_order:
    print(f"first-order probability {gamma:.0e}: lambda {decay:.0f} nm, "
          f"c(300 nm) times {ratio:.3f}")
print(f"two-phase deviation to 5 L {100*two_phase_error:.2f} %")
print(f"radicals in the semi-infinite pore N {radicals:.1f}")
print(f"discreteness excess at 2 L, this N {100*excess_example:.1f} %")
print(f"discreteness excess at 2 L, N = 1 {100*excess_single:.0f} %")
print(f"supply drop outside mouth / c0, isotropic all-gas overestimate {100*entry_drop:.1f} %")
print(f"site coverage at mouth {100*sigma0*hop_length**2:.2f} %")
print(f"gas encounters / wall loss, rough estimate {gas_encounters:.1e}")
print(f"mean free path at total pressure {free_path*1e-3:.0f} um")
print(f"filling time of depth L {fill_time*1e3:.2f} ms")
print(f"L at 350 K, same pressure {warm['L']:.0f} nm")
print("no test failed")
```

Printed output:

```
pore diameter 2.0 nm, film depth 300 nm
temperature 300 K
O pressure 30 mTorr, total 1 Torr
adsorption energy 0.40 eV, hop barrier 0.30 eV
attempt rate 1e+13 1/s, hop length 0.3 nm
reaction factor kappa/D_s 0.05
atom diameter for collisions 0.3 nm
mean speed v 630.1 m/s
mean chord 2.0000 nm
mean square axial step 2.6667 nm^2
mouth concentration c0 9.656e+14 cm^-3
residence time tau 5.245e-07 s
adsorption length h 8.261e+04 nm
adsorbed density at mouth 0.0798 nm^-2
wall diffusivity D_s 2.053e-08 cm^2/s
wall loss coefficient kappa 1.027e-09 cm^2/s
Knudsen part D_K 4.201e-03 cm^2/s
wall part of D 3.392e-03 cm^2/s
total D 7.593e-03 cm^2/s
k 1.401e-06 cm^3/s, k c0 1.353e+09 1/s
L 58.03 nm
mouth flux 2 D c0/L 2.527e+18 cm^-2 s^-1
x 50 nm: c/c0 0.2885, equal-flux exponential 1.78e-01
x 100 nm: c/c0 0.1348, equal-flux exponential 3.18e-02
x 200 nm: c/c0 0.0506, equal-flux exponential 1.01e-03
x 300 nm: c/c0 0.0263, equal-flux exponential 3.23e-05
largest relative profile error to 10 L 5.9e-07
log-log slope, 50 L to 60 L -1.963
tenfold c0: c at 40 L times 1.034
tenfold c0: mouth flux times 31.62
closed-bottom factor, formula 1.4746
closed-bottom factor, numerical 1.4746
closed bottom: change of c at x = L 0.05 %
recombination probability at mouth 4.29e-03
first-order probability 1e-05: lambda 491 nm, c(300 nm) times 0.957
first-order probability 1e-04: lambda 155 nm, c(300 nm) times 0.655
first-order probability 1e-03: lambda 49 nm, c(300 nm) times 0.038
two-phase deviation to 5 L 0.10 %
radicals in the semi-infinite pore N 29.1
discreteness excess at 2 L, this N 2.8 %
discreteness excess at 2 L, N = 1 72 %
supply drop outside mouth / c0, isotropic all-gas overestimate 16.6 %
site coverage at mouth 0.72 %
gas encounters / wall loss, rough estimate 1.8e-04
mean free path at total pressure 78 um
filling time of depth L 0.73 ms
L at 350 K, same pressure 216 nm
no test failed
```
